## Sign rule for the hopping Hall effect

### Premises and conventions

A dilute gas of small polarons of density $n$ hops between equivalent sites. The elementary charge is $e>0$. The index $\varepsilon=+1$ denotes electrons and $\varepsilon=-1$ holes, so the carrier charge is $q=-\varepsilon e$. At temperature $T$, $\beta=1/k_BT$. The premises are these.

1. Each site carries one orbital, and the electrons have the transfer Hamiltonian $-\sum_{i\neq j}J_{ij}c_i^\dagger c_j$, with real $J_{ij}$ at zero magnetic field. An attractive, $s$-like transfer has $J>0$.
2. The lattice is classical. The lattice contribution to the carrier's energy on site $i$ is $e_i$, and the elastic energy is $\sum_i e_i^2/4E_b$. Minimising $e_1^2/4E_b+e_1$ gives $e_1=-2E_b$ and the energy $-E_b$, so $E_b$ is the polaron binding energy.
3. The lattice is static during a transfer and returns to equilibrium before the next one. Rates are taken to the lowest order in the transfer integrals that contains the effect sought.

The Hall coefficient is defined, to first order in the magnetic field $\mathbf B$, by

$$\mathbf j=\sigma\mathbf E+\sigma^2R_H\,\mathbf E\times\mathbf B .$$

Free carriers with drift velocity $\mathbf v=\mu(\mathbf E+\mathbf v\times\mathbf B)$ have $\mathbf j=nq\mu\mathbf E+nq\mu^2\,\mathbf E\times\mathbf B$ to this order. This gives $R_H=1/nq$, whose sign is called normal: negative for electrons, positive for holes.

### Transfer amplitudes of electrons and holes

Let $\tau_{ij}$ be the carrier's amplitude for a transfer from $j$ to $i$. For an electron, $\tau_{ij}=-J_{ij}$ at zero field. For a hole, created by $h_i^\dagger=c_i$, anticommutation gives

$$-J_{ij}c_i^\dagger c_j=+J_{ij}c_jc_i^\dagger=+J_{ij}h_j^\dagger h_i .$$

Both cases are contained in

$$\tau_{ij}=-\varepsilon J_{ij}. \tag{1}$$

In a magnetic field, each amplitude acquires the Peierls factor $\exp[(iq/\hbar)\int_j^i\mathbf A_{\rm v}\cdot d\mathbf l]$, where $\mathbf A_{\rm v}$ is the vector potential. The product of the amplitudes around a closed path therefore acquires the phase $q\Phi/\hbar$, where $\Phi$ is the flux through the path, counted in its sense of traversal.

### Interference on three sites

Let a carrier start on site 1 of a triangle 1, 2, 3. The direct path to site 2 interferes with the path through site 3. With site energies $E_i$ and an observation time $\Theta$, the first two amplitudes on site 2 are

$$a^{(1)}=-\frac{i}{\hbar}\tau_{21}\int_0^\Theta ds''\,e^{i(E_2-E_1)s''/\hbar},$$

$$a^{(2)}=-\frac{1}{\hbar^2}\tau_{23}\tau_{31}\int_0^\Theta ds\,e^{i(E_2-E_3)s/\hbar}\int_0^s ds'\,e^{i(E_3-E_1)s'/\hbar}.$$

The third-order part of the probability is $2\,\mathrm{Re}[a^{(1)*}a^{(2)}]$. Put $s''=s+u$ and $s'=s-v$ with $v>0$. All terms in $s$ cancel in the exponent, and

$$2\,\mathrm{Re}[a^{(1)*}a^{(2)}]=\frac{2}{\hbar^3}\mathrm{Re}\Big[-i\Lambda\int ds\,du\,dv\;e^{-i[(E_2-E_1)u+(E_3-E_1)v]/\hbar}\Big],\qquad \Lambda=\tau_{12}\tau_{23}\tau_{31}.$$

Now average over the lattice configurations. The differences $x=E_2-E_1$ and $y=E_3-E_1$ have a Gaussian joint density, so the average of the exponential decays as a Gaussian in $u$ and $v$. For $\Theta$ long compared with this decay, the integral over $s$ gives $\Theta$, $u$ runs over the whole line and $v$ over the positive half-line. The average is thus $\Theta K$, with

$$K=\int_{-\infty}^{\infty}du\int_0^\infty dv\,\big\langle e^{-i(xu+yv)/\hbar}\big\rangle .$$

The rate is $(2/\hbar^3)(\mathrm{Im}\Lambda\,\mathrm{Re}K+\mathrm{Re}\Lambda\,\mathrm{Im}K)$. Reversing the magnetic field conjugates $\Lambda$ and leaves $K$ unchanged, so the first term is the part odd in the field.

The real part of the averaged exponential is unchanged by $(u,v)\to(-u,-v)$. Its integral over the half-plane is therefore half of that over the plane. By Fourier inversion,

$$\mathrm{Re}K=\tfrac12(2\pi\hbar)^2p_3,$$

where $p_3$ is the joint density of $x$ and $y$ at $x=y=0$, that is, the density for a triple coincidence of the levels. The field-odd rate is

$$\Delta W_{1\to2}=\frac{4\pi^2}{\hbar}\,p_3\,\mathrm{Im}\Lambda. \tag{2}$$

Exchanging the labels 2 and 3 turns $\Lambda$ into $\Lambda^*$, so $\Delta W_{1\to3}=-\Delta W_{1\to2}$: the field redistributes the jumps between the two targets.

Let $\mathbf A$ be the vector area of the triangle for the sense $1\to2\to3\to1$. The amplitudes in $\Lambda$, read from right to left, follow $1\to3\to2\to1$, the opposite sense. With $\Lambda_0$ the value of $\Lambda$ at zero field,

$$\Delta W_{1\to2}=g,\qquad g=-\frac{4\pi^2}{\hbar}\,p_3\Lambda_0\sin\!\Big(\frac{q\,\mathbf B\cdot\mathbf A}{\hbar}\Big). \tag{3}$$

By cyclic symmetry, every jump in the sense of $\mathbf A$ has the odd rate $g$ and every reverse jump has $-g$.

### Weights of the coincidences

With the carrier on site 1, the lattice has the Boltzmann weight $\exp[-\beta(\sum_i e_i^2/4E_b+e_1)]$. Setting two or three energies equal to $E$ and dividing by the normalising integral gives

$$p_2=\frac{e^{-\beta E_b/2}}{\sqrt{8\pi E_bk_BT}},\qquad
p_3=\frac{\int dE\,e^{-\beta(3E^2/4E_b+E)}}{(4\pi E_bk_BT)^{3/2}e^{\beta E_b}}
=\frac{e^{-2\beta E_b/3}}{4\pi\sqrt3\,E_bk_BT}. \tag{4}$$

Here $p_2$ is the density of $E_2-E_1$ at zero, which sets the golden-rule rate $w=(2\pi/\hbar)\tau^2p_2$ of a direct jump.

### Hall current of a triangle

In an electric field, site $i$ has the additional energy $U_i=-q\mathbf E\cdot\mathbf r_i$, and $E_i=e_i+U_i$. For a start on site $i$, the unnormalised weight of the triple coincidence is

$$\int dE\,\exp\Big\{-\beta\Big[\sum_k\frac{(E-U_k)^2}{4E_b}+E\Big]\Big\},$$

which is the same for all three starting sites. The normalising integral is proportional to $e^{-\beta U_i}$. The odd rate from site $i$ is therefore a common factor times $e^{\beta U_i}$.

In a uniform steady state the sites are equally occupied. The sum of displacement times odd rate over the three starts is, with cyclic indices and to first order in $\mathbf E$,

$$g\sum_i(1+\beta U_i)(\mathbf r_{i+1}-\mathbf r_{i-1})
=-\beta qg\sum_i(\mathbf E\cdot\mathbf r_i)(\mathbf r_{i+1}-\mathbf r_{i-1}).$$

The term without $U_i$ vanishes because the displacements sum to zero. For the same reason, the first-order change of the common factor drops out. Relabelling the second part of the sum gives

$$-\sum_i\big[(\mathbf E\cdot\mathbf r_i)\mathbf r_{i+1}-(\mathbf E\cdot\mathbf r_{i+1})\mathbf r_i\big]
=\mathbf E\times\sum_i\mathbf r_i\times\mathbf r_{i+1}=2\,\mathbf E\times\mathbf A .$$

Each triangle thus contributes

$$2\beta qg\,\mathbf E\times\mathbf A \tag{5}$$

to the sum of velocities, per unit occupation of a site. Multiplication by $q$ gives a current proportional to $q^2g\,\mathbf E\times\mathbf A$. For $\mathbf B$ parallel to $\mathbf A$ and small flux, comparison with the definition of $R_H$ and equation (3) shows

$$\operatorname{sgn}R_H=\operatorname{sgn}(g)=\operatorname{sgn}(-q\Lambda_0). \tag{6}$$

### Longer loops

Consider a planar convex loop of $n_\ell>3$ sites, with transfers between successive sites. An $m$-fold coincidence at energy $E$ costs $mE^2/4E_b+E$, whose minimum is $-E_b/m$ at $E=-2E_b/m$. Relative to the polaron energy $-E_b$, the activation energy is $E_b(1-1/m)$, which grows with $m$. By equation (2), the odd rate requires three coincident levels. For $k_BT\ll E_b$, it is therefore evaluated at the most probable triple coincidence, where $E=-2E_b/3$.

At that point the other $n_\ell-3$ sites have $e_k=0$. They lie above the coincident levels by $\Delta_k=2E_b/3>0$. For $|\tau|\ll E_b$ they can be eliminated by second- and higher-order perturbation theory. A chain of $m'$ such sites between two coincident sites yields, to leading order, the effective transfer

$$\tau_{\rm eff}=\frac{\prod\tau}{\prod_k(E-E_k)}=(-1)^{m'}\frac{\prod\tau}{\prod_k\Delta_k},$$

where the product in the numerator runs over the $m'+1$ links of the chain. The three coincident sites then form a triangle with

$$\Lambda_{\rm eff}=(-1)^{n_\ell-3}\,\frac{\prod_{\rm loop}\tau}{\prod_k\Delta_k}. \tag{7}$$

Its phase contains the flux through the whole loop. Because the loop is convex, any three of its sites, taken in loop order, have the same orientation as the loop, so all choices of the three sites contribute with the same sign. The electric field changes the denominators by factors common to the three starts, which cancel as before. Equation (6) applies with $\Lambda_0$ replaced by the zero-field value of $\Lambda_{\rm eff}$.

### The rule

Inserting (7) into (6) gives $\operatorname{sgn}R_H=\operatorname{sgn}(q)\,\operatorname{sgn}\prod_{\rm loop}(-\tau)$, which for $n_\ell=3$ is (6) itself. With $\operatorname{sgn}q=-\varepsilon$ and $-\tau=\varepsilon J$ from (1),

$$\boxed{\;\operatorname{sgn}R_H=-\,\varepsilon^{\,n_\ell+1}\,\operatorname{sgn}\prod_{\rm loop}J\;} \tag{8}$$

The loop is the one that dominates the sum of contributions (5). A positive value of $\varepsilon^{n_\ell+1}\prod J$ means the Hall sign of free electrons.

- **Even loops.** Here $\varepsilon^{n_\ell+1}=\varepsilon$, so electrons and holes have opposite Hall signs. They are the normal ones if $\prod J>0$, which holds when all $J$ are equal. If $\prod J<0$, both signs are reversed.
- **Odd loops.** Here $\varepsilon^{n_\ell+1}=1$, so electrons and holes have the same Hall sign, that of $-\prod J$.

The product does not depend on the sign chosen for an orbital, since reversing one orbital reverses two factors $J$. It does depend on orbital symmetry. Suppose that each transfer is dominated by the facing lobes and that $J$ has the sign of the product of their signs. For $s$ orbitals, $\prod J>0$. For $p$ orbitals arranged head to tail around the loop, every link joins a positive to a negative lobe, and $\prod J$ has the sign $(-1)^{n_\ell}$. On a triangle, $s$ orbitals thus give $R_H<0$ and these $p$ orbitals give $R_H>0$, for both kinds of carrier.

### Illustration: the nickel lattice of NiO above and below the Néel temperature

The Ni sites of NiO form a face-centred cubic lattice with the compiled cubic constant $a=$ 4.171 Å (Liu 2019). The nearest-neighbour distance is $d=a/\sqrt2=$ 2.95 Å. The shortest loops are triangles of area $A=\sqrt3d^2/4$, lying in the four families of $\{111\}$ planes. The compiled Néel temperature is 523 K (Fischer 2009), and the temperatures 300 K and 600 K lie on either side of it.

The carriers are those of a model with assumed parameters: equal nearest-neighbour transfer integrals $J=$ 20 meV, binding energy $E_b=$ 0.4 eV, and a fraction 0.01 of occupied sites, which gives $n=$ 5.51 × 10²⁰ cm$^{-3}$. The compiled LO wavenumber of 592 cm$^{-1}$ (AVS symposium 2013) corresponds to a quantum of 73.4 meV, which exceeds $k_BT$ at both temperatures. The classical lattice is therefore an assumption of the model as well, and the Hall coefficients below belong to the model.

The carrier's spin is assumed to be locked parallel to the local spin, so each transfer is multiplied by the overlap of two spinors.

**Ordered state.** Perfect type II order is assumed at 300 K: the spins are parallel within each (111) plane and reversed in the next. Overlaps are 1 within a plane and 0 between adjacent planes. The carriers move on triangular lattices, with three bonds and two triangles per site. Let $\mathbf B$ point along [111] and $\mathbf E$ lie in the plane. The argument leading to (5), applied to a bond $\mathbf d$, gives the contribution $\beta qw(\mathbf E\cdot\mathbf d)\mathbf d$. The sums over bonds and triangles are

$$\mathbf v_\parallel=s\,\beta qw\,d^2\mathbf E,\qquad \mathbf v_H=4f\,\beta qg\,A\,\mathbf E\times\hat{\mathbf B},\qquad s=\tfrac32,\; f=1,$$

where $g$ is evaluated for $\mathbf B$ normal to the triangle.

**Disordered state.** At 600 K the spin directions are assumed random and independent, and redrawn between jumps. The average spin projector is half the unit matrix. The mean squared overlap is then $\mathrm{Tr}(\tfrac12)^2=\tfrac12$, and the mean product around a triangle is $\mathrm{Tr}(\tfrac12)^3=\tfrac14$. The six bonds per site satisfy $\sum\mathbf d\,\mathbf d^{T}=2d^2\mathbf 1$, hence $s=2\cdot\tfrac12=1$. There are two triangles per site for each of the four normals $\hat{\mathbf n}$. The flux and the area vector supply $\sum\hat{\mathbf n}\hat{\mathbf n}^{T}=\tfrac43\mathbf 1$, hence $f=\tfrac43\cdot\tfrac14=\tfrac13$.

At 10 T the phase $eBA/\hbar$ is 5.72 × 10⁻⁴, so the sine is replaced by its argument. With $\sigma=nq^2\beta swd^2$ and $\Lambda_0=\tau^3$,

$$R_H=\frac{4fAg/B}{n\beta q^2s^2w^2d^4}
=-\frac{3f}{4s^2}\,\frac{k_BT}{nq\tau}\,\frac{p_3}{p_2^2}.$$

Equation (4) gives $p_3/p_2^2=(2/\sqrt3)\,e^{E_b/3k_BT}$, and (1) gives $q\tau=eJ$ for both carriers. Hence

$$R_H=-\frac{\sqrt3f}{2s^2}\,\frac{k_BT}{J}\,\frac{e^{E_b/3k_BT}}{ne}. \tag{9}$$

| Model state | $T$ (K) | $neR_H$ | $R_H$ (cm³/C) |
|---|---|---|---|
| ordered | 300 | −86.4 | −0.979 |
| disordered | 600 | −9.84 | −0.111 |

Both values are negative and hold for electrons and holes alike, as (8) requires for $n_\ell=3$ and $J>0$. Spin disorder changes the prefactor from $2/(3\sqrt3)$ to $1/(2\sqrt3)$ and leaves the sign unchanged, because the mean spin factor of a triangle is positive.